Why aluminium nitride can lie deeper than alumina in nickel alloys

**What fixes the form of the answer**

A thick alloy with constant dissolved gas contents at its surface has no length of its own if the reactions are fast enough to keep local equilibrium. Diffusion supplies the length √(Dt), so every reaction depth must grow as √t.

More can be said when little gas is dissolved compared with the aluminium that binds it. The profiles then adjust quickly to the slowly moving reaction fronts. A surface content c enters through the flux it drives, proportional to Dc, and the aluminium content c_Al sets how far a front moves for a given supply. Two quantities with the dimension of area per time remain:

k_O = D_O c_O/(1.5 c_Al),  k_N = D_N c_N/c_Al.

Here D_O and D_N are the diffusivities of dissolved oxygen and nitrogen, c_O and c_N their atom fractions at the metal surface. The factor 1.5 is the number of oxygen atoms per aluminium atom in Al₂O₃; AlN needs one nitrogen atom. The nitride depth x₂ must therefore have the form

x₂² = k_N t f(k_O/k_N).

Dimensions do not give f. Atom balances give f = 2(1 + k_O/k_N), so oxygen drives the nitride deeper.

The model describes a dilute alloy in which alumina precipitates internally and no continuous external alumina layer forms. Nitrogen must reach the metal through the outer scale, and AlN must be stable at the nitrogen levels reached. Aluminium is first taken as immobile and precipitation as fast and complete.

**Why oxygen displaces nitrogen**

At equilibrium with dissolved aluminium of activity a_Al, and with pressures in bar, the two compounds satisfy

a_Al² p_N2 = exp[2G(AlN)/RT],
a_Al² p_O2^(3/2) = exp[G(Al₂O₃)/RT].

G is the free energy of formation per mole of formula units. Dividing the second line by the first removes the aluminium activity:

p_O2^(3/2) = p_N2 exp(ΔG/RT),  ΔG = G(Al₂O₃) − 2G(AlN).

ΔG belongs to 2AlN + 3/2 O₂ → Al₂O₃ + N₂. With rough values of −1270 and −180 kJ/mol at 1000 °C, ΔG = −1270 + 360 = −910 kJ/mol. For p_N2 = 0.78 bar, AlN and Al₂O₃ coexist at p_O2 ≈ 1×10⁻²⁵ bar, against about 5×10⁻¹¹ bar for Ni with NiO. Dissolved oxygen varies as √p_O2, so its content at coexistence is about 5×10⁻⁸ of that at Ni/NiO. Oxygen therefore practically ends at the alumina front x₁, where the reaction is

AlN + 3/2 O(dissolved) → 1/2 Al₂O₃ + N(dissolved).

Behind x₁ the aluminium is held as oxide, and nitrogen passes through without being captured. Ahead of x₁ there is AlN up to x₂, and beyond x₂ the aluminium is still in solution. Nitrogen released at x₁ can react again at x₂.

**The atom balances**

Let x point into the metal and let v₁ = dx₁/dt and v₂ = dx₂/dt. Fluxes are divided by the number of metal sites per volume, so they have the unit of speed. Oxygen falls from c_O to practically zero across the oxide zone. With little oxygen stored in solution its profile is straight, and the arriving flux equals the amount bound:

D_O c_O/x₁ = 1.5 c_Al v₁.

Since x₁v₁ = (1/2)d(x₁²)/dt, integration from zero depth gives

x₁² = 2k_O t.

Let c₁ be the dissolved nitrogen content at x₁. At x₂ it is taken as zero. The inward nitrogen fluxes behind and ahead of x₁ are

J₁ = D_N(c_N − c₁)/x₁,  J₂ = D_N c₁/(x₂ − x₁).

As the oxide front advances it frees c_Al v₁. As the nitride front advances it captures c_Al v₂. Hence

J₂ − J₁ = c_Al v₁,  J₂ = c_Al v₂.

To eliminate c₁, multiply each flux by the thickness of its zone and add:

D_N c_N = x₁J₁ + (x₂ − x₁)J₂
 = x₂J₂ − x₁(J₂ − J₁)
 = c_Al(x₂v₂ − x₁v₁).

The last bracket is half the rate of change of x₂² − x₁², so

d(x₂² − x₁²)/dt = 2D_N c_N/c_Al.

For constant c_N, with both depths starting at zero,

x₂² = x₁² + x_N²,  x_N² = 2k_N t.

The length x_N is the depth nitrogen would reach without oxygen. The squares add, so the nitride lies deeper whenever c_N > 0, even if x_N < x₁. Within this model a high nitrogen diffusivity is not needed for the order of the layers.

**How the released nitrogen moves**

Write r = x₁/x₂, which is constant in time for constant surface contents; then v₁ = rv₂. The flux to the nitride front gives D_N c₁ = c_Al x₂v₂(1 − r), while the combined balance gives D_N c_N = c_Al x₂v₂(1 − r²). Their ratio is

c₁/c_N = (1 − r)/(1 − r²) = 1/(1 + r).

Thus c₁ is below c_N, and the net nitrogen flux is inward in both zones. The release rate divided by the capture rate is c_Al v₁/(c_Al v₂) = r.

This does not mean that every released atom moves inward. Consider labelled atoms freed at x₁ and removed at either the surface or x₂. If their content at x₁ is q, the two removal fluxes are D_N q/x₁ outward and D_N q/(x₂ − x₁) inward. The inward fraction is

(1/(x₂ − x₁))/(1/x₁ + 1/(x₂ − x₁)) = x₁/x₂ = r.

A thin nitride band therefore sends most released atoms inward, because its deep edge x₂ is the nearer sink. Their share of the capture is r × r = r². The other 1 − r² comes from the surface without having been freed at x₁ since it last entered. The net balance hides this exchange of atoms with the surface.

**How large the effect is**

The example uses rough transport data for dilute Ni-Al in air at 1000 °C for 100 h, under a NiO scale that lets nitrogen through. It assumes complete AlN precipitation, an idealisation for this alloy that is examined under "Comparison with real alloys". The inputs are c_Al = 0.02, c_O = 3×10⁻⁴, c_N = 2×10⁻⁵, D_O = 1×10⁻⁸ cm²/s and D_N = 5×10⁻⁸ cm²/s. They are chosen so that nitrogen alone would not reach the oxide front. With t = 3.6×10⁵ s,

k_O = 2.0×10⁻¹²/0.02 = 1.0×10⁻¹⁰ cm²/s,
x₁ = √(2 × 1.0×10⁻¹⁰ × 3.6×10⁵) cm = 85 μm;

k_N = 1.0×10⁻¹²/0.02 = 5.0×10⁻¹¹ cm²/s,
x_N = √(2 × 5.0×10⁻¹¹ × 3.6×10⁵) cm = 60 μm;

x₂ = √(85² + 60²) μm = 104 μm.

The nitride band is 19 μm thick. Since r = 0.82, the release rate is 82% of the capture rate. By origin of the atoms, the share freed at x₁ is r² = 0.67. The nitrogen content at the oxide front is 0.55 of the surface value.

Two limits show what each gas does. If c_O is ten times smaller and all else is fixed, x₁² falls from 7200 to 720 μm². The oxide is then 27 μm deep, the nitride √(720 + 3600) = 66 μm, and the band widens to 39 μm. If instead c_N is ten times smaller, x₂ = √(7200 + 360) = 87 μm, and the band is about 2 μm thick. In both cases the nitride remains the deeper layer. Both limits still assume complete precipitation and immobile aluminium.

**Without the straight-profile approximation**

Full diffusion leads to the same order. Measure depth by s = x/[2√(D_N t)], with fronts at g₁ and g₂. The function erf(s) solves the diffusion equation in this variable, so

behind x₁: c = c_N − A erf(s),
ahead of x₁: c = B[erf(g₂) − erf(s)].

The inward fluxes are A or B times exp(−s²)√[D_N/(πt)], and a front at g moves at g√(D_N/t). Capture at g₂ and release at g₁ require

B = √π c_Al g₂ exp(g₂²),
B − A = √π c_Al g₁ exp(g₁²).

The two profiles must agree at g₁, which gives

c_N = B erf(g₂) − (B − A)erf(g₁).

With F(g) = √π g exp(g²)erf(g), this becomes

F(g₂) − F(g₁) = c_N/c_Al.

F is a product of positive increasing factors for g > 0, so c_N > 0 requires g₂ > g₁. The oxygen front has no release term and obeys F(x₁/[2√(D_O t)]) = c_O/(1.5c_Al). For small g, erf(g) ≈ 2g/√π and F ≈ 2g², which restores the sum of squares. In the example the full solution changes x₁ by −0.2%.

This solution was tested against a cell calculation that conserves atoms and applies diffusion and local stability without assuming where the fronts are. Its ratios were c_O/(1.5c_Al) = 0.40, c_N/c_Al = 0.04 and D_O/D_N = 0.20. Cells and formula both gave depths of 47.66 and 58.97 cells.

**What happens when one cause is removed**

Suppose nitrogen freed at x₁ is withdrawn from the metal. The flux is then the same on both sides of x₁, D_N c_N/x₂ = c_Al v₂, and the nitride reaches x_N. If x_N < x₁, the oxide overtakes it. With the cell settings above, the band shrank from 11.3 to 0.44 cells, less than the one-cell resolution. With c_N/c_Al raised to 0.16, nitrogen could stay ahead unaided and reached 69.76 cells, against 69.75 from the full nitrogen-only solution.

Reversing the stability order while keeping the diffusivities and surface contents fixed put the nitride at 35.54 cells and the oxide at 57.31. The less stable compound lies deeper in both orders, but release plays a different part. In the original order the nitride needs the released nitrogen to stay ahead. In the reversed order oxygen alone would already reach 47.66 cells, beyond the nitride, and the oxygen released there carries the oxide further.

Now let nitrogen supply stop after a band has formed. There are two distinct cases.

If the surface is sealed to nitrogen but still admits oxygen, J₁ = 0 in the straight-profile limit and v₂ = v₁. The band travels inward at fixed thickness. When the cell surface was sealed halfway through the exposure, x₂ moved from 41.69 to 56.09 cells and the band changed from 7.99 to 8.43. The small gain came from nitrogen already in solution, since none could enter.

If the surface nitrogen content is held at zero, nitrogen can escape. The rate equation then keeps x₂² − x₁² constant. Since

x₂ − x₁ = (x₂² − x₁²)/(x₂ + x₁),

the band thins as it moves inward. In the cells it thinned from 7.99 to 6.16.

A balance that includes dissolved nitrogen explains why x₂² − x₁² is not quite constant there. Let n be total nitrogen, dissolved and precipitated. Multiply ∂n/∂t = −∂J/∂x by x and integrate over depth. The end terms vanish, because x = 0 at the surface and J = 0 far inside, leaving

d(∫x n dx)/dt = ∫J dx = D_N c_N.

The last step uses J = −D_N ∂c/∂x and c = 0 far inside. With zero surface nitrogen this first moment stays constant even though atoms are lost. Its nitride part is c_Al(x₂² − x₁²)/2, which can rise slightly as the dissolved part falls. In the cells the final moment was 320.0, as expected.

**When the nitride is only moderately stable**

Let the product of dissolved aluminium and nitrogen contents at equilibrium with AlN be K. Precipitation in fresh alloy requires a local nitrogen content c > K/c_Al, and so c_N c_Al > K at the surface. Below that limit no AlN forms, however stable the alumina.

Above it, a nitride band still needs c > K/c_Al at the oxide front, where c is lower than at the surface. Within the band, aluminium left in solution is K/c, and the precipitated share is 1 − K/(c c_Al). The nitride is densest just ahead of the oxide, where c is highest, and fades with depth. For an assumed K = 0.1c_N c_Al, the largest share in the cell calculation was 82%, and the nitride amount was 0.84 of that for complete precipitation. Nitride holding more than 1% of the local aluminium reached 68 cells, against 59 for complete precipitation. The measured deep edge of a fading band therefore depends on how little nitride can be detected, and the sharp-front formula should not be fitted to isolated deep particles.

Finite solubility also lets dissolved nitrogen run ahead of the precipitates. The diffusion length √(D_N t) is 1.3 mm in the example. In a thinner part, nitrogen from the opposite face can matter, and the thick-alloy assumption needs checking.

**Comparison with real alloys**

The example is a limiting case, because nickel binds dissolved aluminium strongly. At 1000 °C and p_N2 = 0.78 bar, the equilibrium given earlier requires a_Al ≈ 5×10⁻⁸ for AlN. With a rough activity coefficient of 6×10⁻⁶ relative to liquid aluminium, an alloy with c_Al = 0.02 has a_Al ≈ 1×10⁻⁷. Then K/(c_N c_Al) is about 0.4, even if the metal surface is in equilibrium with the nitrogen of the air. With these values AlN would be only marginally stable and would hold just under half of the local aluminium where it is densest, directly ahead of the oxide. The estimate is sensitive: an error of 5 kJ/mol in G(AlN), in one direction or the other, would change the ratio to about 0.24 or 0.62, and that largest share to roughly two thirds or one quarter. The sharp nitride front at 104 μm should therefore not be read as a prediction for binary Ni-Al. It applies where aluminium activity or nitrogen supply is high enough to make K/(c_N c_Al) small.

The transport parameters represent nickel under NiO only roughly. The least secure is c_N: a sound scale may admit much less nitrogen than a cracked or porous one. If precipitation stayed complete, the tenfold reduction above would cut the band from 19 to 2 μm. In binary Ni-Al it would instead raise K/(c_N c_Al) from about 0.4 to about 4, and no AlN would form. Many commercial nickel alloys also contain chromium. Under a chromia scale the oxygen content at the metal surface can be far below the value used here, by about five orders of magnitude if it is set by the Cr/Cr₂O₃ equilibrium. A shallow oxide over a wide nitride band then follows only if AlN binds nearly all the aluminium. Otherwise aluminium diffuses out faster than oxygen diffuses in. With the example's diffusivities and no AlN, a c_O roughly sixty times lower already meets Wagner's criterion for a continuous alumina layer, which is outside the model. Chromium nitrides, spinel and fast diffusion along precipitates are outside the model. If fast paths doubled the effective D_O alone, x₁ would be 120 μm and x₂ would be √(14400 + 3600) = 134 μm.

Other neglected effects can be sized for the example, one at a time:

- Aluminium diffuses outward to the nitride front. With a rough D_Al = 2×10⁻¹¹ cm²/s it enriches the precipitation zone by a factor of 1.12. Both depths fall by about 6%, to 80 and 98 μm. In the low-oxygen limit above, the factor is 1.28 and the depths fall by about 12%, to 24 and 58 μm.
- Compact alumina particles occupying 3.8% of the volume obstruct diffusion and reduce depths by about 3%, if the nitride zone is obstructed equally. The swelling of the zone by the precipitates, about 2% in volume, offsets part of this and leaves about 2% in the measured depths.
- Growth of the outer scale consumes metal. For an assumed 20 μm of recession, the depths below the new surface are 75 and 94 μm.

None of these three reverses the order of the layers.

**What to do about it**

In a cross-section, first identify the two precipitates and measure the depth of both fronts below the metal surface. If nearly all aluminium in the nitride band has precipitated, the surface has receded only negligibly and both depths grow as √t, the nitrogen supply follows from

D_N c_N = c_Al(x₂² − x₁²)/(2t).

Here c_Al is the total aluminium content of the precipitation zone, including the precipitates. Outward diffusion can raise it above that of the original alloy; in the example, using the original content would give a supply about 11% too low.

The difference of squares is sensitive to error. In the example, a 2 μm error in x₂ at fixed x₁ changes it by about 2 × 104 × 2 = 416 μm², or 12% of 3600 μm².

If the metal surface has receded by a distance s that is not negligible, let h be a depth below the present surface. Diffusion crosses h, but the front has moved h + s through the metal. When both grow as √t, x² in the formula is replaced by h(h + s). Ignoring s in the example gives 94.4² − 75.4² ≈ 3230 μm², about 10% below the correct 3600. Squaring the depths from the original surface, h + s, errs in the other direction.

To limit the nitride, keep nitrogen out from the start: a continuous, adherent scale is useful to the extent that it lowers c_N. Lowering oxygen entry alone reduces x₂ towards x_N but widens the band, provided AlN binds the aluminium and oxidation stays internal. Stopping nitrogen late does not hold existing nitride in place while oxygen still enters, because the oxide front continues to free nitrogen. More aluminium reduces both depths roughly as 1/√c_Al if surface contents and diffusivities stay fixed, oxidation remains internal and nearly all aluminium in the nitride band precipitates. Where AlN is only marginally stable, more aluminium can instead allow a nitride band to form. Once a continuous external alumina layer forms, these formulas no longer apply.

The numerical output lists the inputs and results behind these figures. Its line "released share of N feeding x2" gives the release rate divided by the capture rate, r, and not the share by origin, r². The program's check that nitrogen enters at the surface concerns the net flow only.

Computed results

```
EXAMPLE: dilute Ni-Al in air, rough parameters
temperature = 1273.15 K; time = 100 h
atom fractions: Al 0.020, surface O 3.0e-04, N 2.0e-05
D_O = 1.0e-08, D_N = 5.0e-08, D_Al = 2.0e-11 cm2/s
D_O c_O/1.5 = 2.00e-12 cm2/s
D_N c_N = 1.00e-12 cm2/s
oxide front x1 = 84.9 um
nitrogen-only depth xN = 60.0 um
nitride front x2 = 103.9 um
nitride band x2-x1 = 19.1 um
full diffusion solution: x1 = 84.71, x2 = 103.78 um
N at x1 / N at surface = 0.551
released share of N feeding x2 = 81.6 %
DISPLACEMENT EQUILIBRIUM: rough free energies
formation: Al2O3 -1270, AlN -180, NiO -126 kJ/mol
2 AlN + 3/2 O2 -> Al2O3 + N2: -910 kJ/mol
nitrogen pressure used = 0.78 bar
AlN/Al2O3 coexistence oxygen pressure = 1.1e-25 bar
Ni/NiO oxygen pressure = 4.6e-11 bar
dissolved O at x1 / O at Ni/NiO = 4.9e-08
CELL MODEL: depths in cells, contents relative to Al
O/(1.5 Al) = 0.40, N/Al = 0.04, D_O/D_N = 0.20 (inputs)
normal: x1 = 47.66, x2 = 58.97 cells
formula: x1 = 47.66, x2 = 58.97 cells
N at x1/surface: cells 0.529, formula 0.526
released N withdrawn: band = 0.44 cells
withdrawn, N/Al = 0.16: x2 = 69.76, formula 69.75 cells
sealed: band 7.99 -> 8.43 cells
sealed: x2 41.69 -> 56.09 cells
zero surface N: band 7.99 -> 6.16 cells
zero surface N: moment 320.0, expected 320.0 cells^2
reversed stability: nitride 35.54, oxide 57.31 cells
K/(c_N c_Al) = 0.10: oxide 47.66, deepest nitride 68 cells
finite K: largest Al share in nitride = 82.1 %
finite K: nitride amount / normal amount = 0.837
NEGLECTED EFFECTS: example parameters, one effect at a time
Al enrichment factor = 1.122
with Al diffusion: x1 = 80.1, x2 = 98.1 um
metal recession (rough input) = 20 um
below receded surface: x1 = 75.4, x2 = 94.4 um
oxide volume share = 3.81 %
depth change by obstruction = -2.8 %
x1 change by transient storage = -0.17 %
N diffusion length sqrt(D_N t) = 1.34 mm
```
